# Hopfield weights, mass, velocity and inflection of the lower polariton: verification in Python

```python
# Lower polariton of a planar cavity mode coupled to a flat exciton.
# Result under test, with d = Ec(k) - Ex and R = sqrt(d^2 + 4 g^2):
#   photon weight (1 - d/R)/2, exciton weight (1 + d/R)/2,
#   mass at k=0 = cavity mass / photon weight,
#   group velocity = photon weight * cavity group velocity,
#   one inflection point: E0^2 R^2 = Ec (Ec^2 - E0^2)(R + d).
# Symbols: Ec = sqrt(E0^2 + (hbar c k/n)^2), E0 cavity energy at k=0,
# Ex exciton energy, g coupling energy, n index, detuning = E0 - Ex.
# Energies in eV, k in 1/um, time in ps.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

HBAR = const.hbar / const.e * 1e12            # eV ps
C_LIGHT = const.c * 1e-6                      # um/ps
REST_ENERGY = const.m_e * const.c**2 / const.e  # electron, eV
EX, G, INDEX = 2.0, 0.050, 1.6
SLOPE = HBAR * C_LIGHT / INDEX                # hbar c / n, eV um


def cavity(k, e0):
    return np.sqrt(e0**2 + (SLOPE * k)**2)


def parabola(k, e0):
    """Parabolic cavity branch with a mass that ignores the detuning."""
    return e0 + (SLOPE * k)**2 / (2 * EX)


def matrices(k, e0, branch):
    ec = branch(np.asarray(k, dtype=float), e0)
    h = np.zeros(ec.shape + (2, 2))
    h[..., 0, 0] = ec
    h[..., 1, 1] = EX
    h[..., 0, 1] = h[..., 1, 0] = G
    return h


def lower_numeric(k, e0, branch=cavity):
    return np.linalg.eigvalsh(matrices(k, e0, branch))[..., 0]


def slope_numeric(k, e0, branch=cavity, h=0.05):
    def f(x):
        return lower_numeric(x, e0, branch)
    return (8 * (f(k + h) - f(k - h)) - f(k + 2*h) + f(k - 2*h)) / (12 * h)


def curvature_numeric(k, e0, branch=cavity, h=0.05):
    def f(x):
        return lower_numeric(x, e0, branch)
    return (16 * (f(k + h) + f(k - h)) - f(k + 2*h) - f(k - 2*h)
            - 30 * f(k)) / (12 * h**2)


def inflection_numeric(e0, branch=cavity):
    return brentq(lambda k: curvature_numeric(k, e0, branch), 0.2, 15.0)


def weights(d, g=G):
    r = np.sqrt(d**2 + 4 * g**2)
    return (1 - d / r) / 2, (1 + d / r) / 2


def cavity_velocity(k, e0):
    return SLOPE**2 * k / cavity(k, e0) / HBAR


def inflection_formula(e0, g=G):
    """Wavevector that solves the closed inflection condition."""
    def condition(ec):
        d = ec - EX
        r = np.sqrt(d**2 + 4 * g**2)
        return ec * (ec**2 - e0**2) * (r + d) - e0**2 * r**2
    ec = brentq(condition, e0, e0 + 2.0, xtol=1e-15, rtol=1e-15)
    return np.sqrt(ec**2 - e0**2) / SLOPE


def quartic_root(y):
    """Positive root of 3w^4 - 8y w^3 - 6w^2 - 1, divided by w^3."""
    return brentq(lambda w: 3*w - 8*y - 6/w - w**-3, 1e-4, 1e5)


def inflection_parabolic(detuning, mass_energy, g=G):
    w = quartic_root(detuning / (2 * g))
    d = g * (w - 1 / w)
    return np.sqrt(2 * mass_energy * (d - detuning)) / SLOPE


# Energies, weights, velocity and mass against numerical eigenpairs
k_test = np.array([0.0, 1.0, 2.0, 4.0, 7.0])
for det in (-0.2, -0.05, 0.0, 0.1):
    e0 = EX + det
    values, vectors = np.linalg.eigh(matrices(k_test, e0, cavity))
    d = cavity(k_test, e0) - EX
    photon, exciton = weights(d)
    energy = EX + (d - np.sqrt(d**2 + 4 * G**2)) / 2
    assert np.allclose(values[:, 0], energy, rtol=0, atol=1e-12)
    assert np.allclose(vectors[:, 0, 0]**2, photon, rtol=0, atol=1e-12)
    assert np.allclose(vectors[:, 1, 0]**2, exciton, rtol=0, atol=1e-12)
    v_num = slope_numeric(k_test, e0) / HBAR
    v_for = photon * cavity_velocity(k_test, e0)
    assert np.allclose(v_num, v_for, rtol=1e-5, atol=1e-7)
    mass_num = HBAR**2 / curvature_numeric(0.0, e0)
    mass_for = INDEX**2 * e0 / C_LIGHT**2 / photon[0]
    assert abs(mass_num / mass_for - 1) < 1e-5

# Exactly one inflection, at the predicted place, with the top velocity
k_grid = np.linspace(0.1, 20.0, 4000)
for det in np.linspace(-0.4, 0.4, 17):
    e0 = EX + det
    signs = np.sign(curvature_numeric(k_grid, e0))
    assert signs[0] > 0 and np.count_nonzero(np.diff(signs)) == 1
    k_i = inflection_formula(e0)
    assert abs(inflection_numeric(e0) / k_i - 1) < 1e-5
    v_i = weights(cavity(k_i, e0) - EX)[0] * cavity_velocity(k_i, e0)
    v_top = np.max(slope_numeric(k_grid, e0)) / HBAR
    assert abs(v_top / v_i - 1) < 1e-4

# Parabolic branch of fixed mass: quartic and its landmarks
for det in (-0.3, -0.1, 0.0, 0.08, 0.3):
    k_num = inflection_numeric(EX + det, parabola)
    assert abs(k_num / inflection_parabolic(det, EX) - 1) < 1e-5
k_cross = inflection_numeric(EX - G, parabola)
assert abs(parabola(k_cross, EX - G) - EX) < 1e-6
search = minimize_scalar(lambda x: inflection_numeric(EX + x, parabola),
                         bounds=(-0.05, 0.1), method="bounded",
                         options={"xatol": 1e-7})
det_landmark = 2 * G / (3 * np.sqrt(3))
assert abs(search.x - det_landmark) < 1e-4
x_landmark = weights(parabola(search.fun, EX + search.x) - EX)[1]
assert abs(x_landmark - 0.75) < 1e-3
w_pos, w_neg = quartic_root(1e3), quartic_root(-1e6)
assert abs((w_pos - 1 / w_pos) / 2 / (4e3 / 3) - 1) < 1e-4
assert abs((w_neg - 1 / w_neg) / 2 / (-100.0) - 1) < 1e-3


# Parabolic error at zero detuning falls linearly with the coupling
def parabolic_error(g):
    return inflection_parabolic(0.0, EX, g) / inflection_formula(EX, g) - 1


error_ratio = parabolic_error(G / 100) / parabolic_error(G / 10)
assert abs(error_ratio / 0.1 - 1) < 0.05

# Worked example
print(f"exciton energy Ex = {EX:.3f} eV, index n = {INDEX:.2f}")
print(f"coupling g = {G*1e3:.1f} meV, splitting 2g = {2e3*G:.1f} meV")
print(f"hbar*c/n = {SLOPE:.6f} eV um, hbar = {HBAR:.6e} eV ps")
print(f"c = {C_LIGHT:.3f} um/ps, c/n = {C_LIGHT/INDEX:.3f} um/ps")
print(f"electron rest energy = {REST_ENERGY:.1f} eV")
det = -0.1
e0 = EX + det
print(f"Detailed case: detuning = {det*1e3:.0f} meV, E0 = {e0:.3f} eV")
k_i = inflection_formula(e0)
for label, k in (("k=0", 0.0), ("sample k", 2.0), ("inflection", k_i)):
    ec = cavity(k, e0)
    d = ec - EX
    r = np.sqrt(d**2 + 4 * G**2)
    photon, exciton = weights(d)
    vc = cavity_velocity(k, e0)
    print(f"{label}: k = {k:.4f} 1/um, Ec = {ec:.5f} eV")
    print(f"  d = {d*1e3:.3f} meV, R = {r*1e3:.3f} meV,"
          f" E_LP = {EX + (d - r)/2:.5f} eV")
    print(f"  photon weight = {photon:.4f}, exciton weight = {exciton:.4f}")
    print(f"  cavity velocity = {vc:.3f} um/ps,"
          f" polariton velocity = {photon*vc:.3f} um/ps")
v_i = weights(cavity(k_i, e0) - EX)[0] * cavity_velocity(k_i, e0)
print(f"top velocity / c = {v_i/C_LIGHT:.5f}")
m_c = INDEX**2 * e0 / REST_ENERGY
m_lp = m_c / weights(det)[0]
print(f"cavity mass = {m_c:.4e} m_e, polariton mass = {m_lp:.4e} m_e")
print(f"polariton mass = {m_lp*const.m_e*1e3:.4e} g")

detunings = (-0.2, -0.1, -0.05, 0.0, 0.05, 0.1)
print("Table 1, k=0: detuning (meV), photon weight, exciton weight,")
print("  cavity mass (1e-5 m_e), polariton mass (1e-5 m_e)")
for det in detunings:
    photon, exciton = weights(det)
    m_c = INDEX**2 * (EX + det) / REST_ENERGY * 1e5
    print(f"{det*1e3:7.0f} {photon:8.4f} {exciton:8.4f}"
          f" {m_c:8.4f} {m_c/photon:8.4f}")
print("Table 2, inflection: detuning (meV), k (1/um), parabolic k (1/um),")
print("  d (meV), exciton weight, top velocity (um/ps)")
for det in detunings:
    e0 = EX + det
    k_i = inflection_formula(e0)
    d = cavity(k_i, e0) - EX
    photon, exciton = weights(d)
    print(f"{det*1e3:7.0f} {k_i:8.4f} {inflection_parabolic(det, e0):8.4f}"
          f" {d*1e3:9.3f} {exciton:8.4f}"
          f" {photon*cavity_velocity(k_i, e0):8.3f}")
full = minimize_scalar(lambda x: inflection_formula(EX + x),
                       bounds=(-0.1, 0.1), method="bounded",
                       options={"xatol": 1e-8})
print("Local minimum of the inflection wavevector versus detuning:")
print(f"  parabolic, fixed mass: detuning = {det_landmark*1e3:.2f} meV,"
      f" k = {inflection_parabolic(det_landmark, EX):.4f} 1/um")
print(f"  full cavity branch: detuning = {full.x*1e3:.2f} meV,"
      f" k = {full.fun:.4f} 1/um")
x_full = weights(cavity(full.fun, EX + full.x) - EX)[1]
print(f"  exciton weight there, full branch = {x_full:.4f}")
print(f"parabolic error of k at zero detuning = "
      f"{100*parabolic_error(G):.2f} percent")
print(f"same with g ten times smaller = "
      f"{100*parabolic_error(G/10):.3f} percent")
print("tests ok")
```

Output:

```
exciton energy Ex = 2.000 eV, index n = 1.60
coupling g = 50.0 meV, splitting 2g = 100.0 meV
hbar*c/n = 0.123329 eV um, hbar = 6.582120e-04 eV ps
c = 299.792 um/ps, c/n = 187.370 um/ps
electron rest energy = 510999.0 eV
Detailed case: detuning = -100 meV, E0 = 1.900 eV
k=0: k = 0.0000 1/um, Ec = 1.90000 eV
  d = -100.000 meV, R = 141.421 meV, E_LP = 1.87929 eV
  photon weight = 0.8536, exciton weight = 0.1464
  cavity velocity = 0.000 um/ps, polariton velocity = 0.000 um/ps
sample k: k = 2.0000 1/um, Ec = 1.91594 eV
  d = -84.056 meV, R = 130.635 meV, E_LP = 1.89265 eV
  photon weight = 0.8217, exciton weight = 0.1783
  cavity velocity = 24.122 um/ps, polariton velocity = 19.822 um/ps
inflection: k = 4.2110 1/um, Ec = 1.96970 eV
  d = -30.300 meV, R = 104.490 meV, E_LP = 1.93261 eV
  photon weight = 0.6450, exciton weight = 0.3550
  cavity velocity = 49.403 um/ps, polariton velocity = 31.865 um/ps
top velocity / c = 0.10629
cavity mass = 9.5186e-06 m_e, polariton mass = 1.1152e-05 m_e
polariton mass = 1.0159e-32 g
Table 1, k=0: detuning (meV), photon weight, exciton weight,
  cavity mass (1e-5 m_e), polariton mass (1e-5 m_e)
   -200   0.9472   0.0528   0.9018   0.9520
   -100   0.8536   0.1464   0.9519   1.1152
    -50   0.7236   0.2764   0.9769   1.3501
      0   0.5000   0.5000   1.0020   2.0039
     50   0.2764   0.7236   1.0270   3.7157
    100   0.1464   0.8536   1.0521   7.1839
Table 2, inflection: detuning (meV), k (1/um), parabolic k (1/um),
  d (meV), exciton weight, top velocity (um/ps)
   -200   5.6382   5.6278   -70.356   0.2123   53.186
   -100   4.2110   4.2282   -30.300   0.3550   31.865
    -50   3.5586   3.5806    -1.223   0.4939   20.822
      0   3.1899   3.2162    38.325   0.6789   11.611
     50   3.2615   3.2976    89.089   0.8326    6.039
    100   3.6257   3.6793   147.080   0.9135    3.376
Local minimum of the inflection wavevector versus detuning:
  parabolic, fixed mass: detuning = 19.25 meV, k = 3.1815 1/um
  full cavity branch: detuning = 15.81 meV, k = 3.1666 1/um
  exciton weight there, full branch = 0.7352
parabolic error of k at zero detuning = 0.82 percent
same with g ten times smaller = 0.085 percent
tests ok
```
